# Longitudinal and transversal optical matrix elements in PAW with nonlocal potentials: verification in Python

```python
"""Longitudinal and transversal optical matrix elements, all-electron and PAW.

Result under test, for Bloch states m, n of one k with different energies:
  (E_n - E_m) <u_m|d u_n/dk> = (hbar/m) <m|p|n> + i <m|[V_NL, r]|n>.
The last term is absent for a local potential. In PAW the relation holds for
the one-centre expressions when the partial waves are complete.
Symbols: u = periodic part of a Bloch state, V_NL = nonlocal potential,
phi / smooth = all-electron / smooth partial waves, Q, D, dip, grad = one-centre
differences of overlap, Hamiltonian, position and d/dx.
Crystal part in eV and Angstrom; atom part in atomic units, then converted.
"""
import numpy as np
from numpy.polynomial import Polynomial
from scipy import constants as sc
from scipy.integrate import solve_ivp
from scipy.linalg import eigh
from pyscf import gto, scf

HB2M = sc.hbar**2 / sc.m_e / sc.e * 1e20          # hbar^2/m in eV A^2
cell, depth, width, rc = 4.0, 25.0, 0.45, 1.0
k0, dq = 0.3, 1e-3
pairs = [(0, 1), (0, 2), (1, 2)]
G = 2 * np.pi / cell * np.arange(-40, 41)

# quadrature in the augmentation region -rc < x < rc
t, wt = np.polynomial.legendre.leggauss(80)
half, whalf = rc * (t + 1) / 2, rc * wt / 2
x = np.concatenate([-half[::-1], half])
w = np.concatenate([whalf[::-1], whalf])


def potential_jet(pos):
    """Potential of the periodic wells and its first three derivatives."""
    total = 0
    for shift in (-cell, 0.0, cell):
        y = pos - shift
        v = -depth * np.exp(-y**2 / (2 * width**2))
        total = total + np.array([
            v, -y / width**2 * v, (y**2 / width**4 - 1 / width**2) * v,
            (3 * y / width**4 - y**3 / width**6) * v])
    return total


def edge_polynomial(jet, parity):
    """Polynomial of given parity matching value and 3 derivatives at rc."""
    mono = [Polynomial.basis(parity + 2 * i) for i in range(4)]
    mat = [[f(rc) if d == 0 else f.deriv(d)(rc) for f in mono]
           for d in range(4)]
    coef = np.linalg.solve(np.array(mat), jet)
    full = np.zeros(parity + 7)
    full[parity::2] = coef
    return Polynomial(full)


v_true = potential_jet(x)[0]
v_smooth = edge_polynomial(potential_jet(rc), 0)(x)
dG = G[:, None] - G[None, :]
V_AE = (-depth * width * np.sqrt(2 * np.pi) / cell
        * np.exp(-dG**2 * width**2 / 2))
V_PS = V_AE + np.cos(dG[:, :, None] * x) @ (w * (v_smooth - v_true)) / cell


def partial_wave(energy, parity):
    def rhs(pos, y):
        return [y[1], 2 / HB2M * (potential_jet(pos)[0] - energy) * y[0]]
    sol = solve_ivp(rhs, (0, rc), [1.0 - parity, float(parity)],
                    method="DOP853", t_eval=np.append(half, rc),
                    rtol=1e-11, atol=1e-13)
    f, df = sol.y
    v = potential_jet(rc)
    jet = np.array([f[-1], df[-1], 2 / HB2M * (v[0] - energy) * f[-1],
                    2 / HB2M * (v[1] * f[-1] + (v[0] - energy) * df[-1])])
    poly = edge_polynomial(jet, parity)
    sign = 1 - 2 * parity
    phi = np.concatenate([sign * f[:-1][::-1], f[:-1]])
    dphi = np.concatenate([-sign * df[:-1][::-1], df[:-1]])
    h_smooth = -HB2M / 2 * poly.deriv(2)(x) + v_smooth * poly(x)
    return phi, dphi, energy * phi, poly(x), poly.deriv()(x), h_smooth


class Paw:
    def __init__(self, energies):
        waves = [partial_wave(e, par) for par in (0, 1) for e in energies]
        (self.phi, dphi, hphi, self.smooth, dsmooth,
         hsmooth) = [np.array(a) for a in zip(*waves)]
        self.Q = self.difference(1.0)
        self.dip = self.difference(x)
        self.D = (self.phi * w) @ hphi.T - (self.smooth * w) @ hsmooth.T
        self.grad = (self.phi * w) @ dphi.T - (self.smooth * w) @ dsmooth.T
        cut = (1 - (x / rc)**2)**3
        gram = (self.smooth * cut * w) @ self.smooth.T
        self.proj = np.linalg.solve(gram, self.smooth * cut)

    def difference(self, function):
        return ((self.phi * w * function) @ self.phi.T
                - (self.smooth * w * function) @ self.smooth.T)

    def projections(self, k):
        wave = np.exp(1j * np.outer(x, k + G)) / np.sqrt(cell)
        return (self.proj * w) @ wave, 1j * (self.proj * w * x) @ wave

    def solve(self, k):
        b, _ = self.projections(k)
        H = np.diag(HB2M / 2 * (k + G)**2) + V_PS + b.conj().T @ self.D @ b
        S = np.eye(len(G)) + b.conj().T @ self.Q @ b
        e, c = eigh((H + H.conj().T) / 2, (S + S.conj().T) / 2)
        return e[:3], c[:, :3]

    def elements(self, k):
        """Energies, longitudinal L (A), transversal (hbar/m)p (eV A)."""
        e, c = self.solve(k)
        b, db = self.projections(k)
        B, dB = b @ c, db @ c
        Bh, dBh = B.conj().T, dB.conj().T
        kin = c.conj().T @ ((k + G)[:, None] * c)
        dH = HB2M * kin + dBh @ self.D @ B + Bh @ self.D @ dB
        dS = dBh @ self.Q @ B + Bh @ self.Q @ dB
        gap = e[None, :] - e[:, None] + np.eye(3)
        L = ((dH - dS * e[None, :]) / gap
             + Bh @ self.Q @ dB - 1j * Bh @ self.dip @ B)
        return e, L, HB2M * (kin - 1j * Bh @ self.grad @ B), B

    def finite_q(self, k, q):
        """|<m,k| exp(-iqx) |n,k+q>|/|q| from the definition."""
        _, c0 = self.solve(k)
        _, c1 = self.solve(k + q)
        B0 = self.projections(k)[0] @ c0
        B1 = self.projections(k + q)[0] @ c1
        aug = self.difference(np.exp(-1j * q * x))
        return abs(c0.conj().T @ c1 + B0.conj().T @ aug @ B1) / abs(q)


def all_electron(k, chi=None, strength=0.0):
    H = np.diag(HB2M / 2 * (k + G)**2).astype(complex) + V_AE
    if chi is not None:
        o = (chi * w) @ np.exp(1j * np.outer(x, k + G)) / np.sqrt(cell)
        H = H + strength * np.outer(o.conj(), o)
    e, c = eigh(H)
    return e[:3], c[:, :3]


print(f"hbar^2/m = {HB2M:.5f} eV A^2")
print(f"cell {cell} A, depth {depth} eV, width {width} A, rc {rc} A")
print(f"k = {k0} 1/A, finite q = {dq} 1/A")
e_ae, c_ae = all_electron(k0)
T_ae = HB2M * c_ae.conj().T @ ((k0 + G)[:, None] * c_ae)
print("all-electron bands (eV):", *[f"{v:.4f}" for v in e_ae])

wave_energies = [0.0, -10.0, 10.0, 20.0]
print("partial-wave energies (eV), in order added:", *wave_energies)
scale = max(abs(T_ae[p]) for p in pairs)
mismatch = []
for count in range(1, 5):
    paw = Paw(wave_energies[:count])
    assert np.allclose(paw.D, paw.D.T, atol=1e-6 * abs(paw.D).max())
    e, L, T, B = paw.elements(k0)
    numeric = (paw.finite_q(k0, dq) + paw.finite_q(k0, -dq)) / 2
    for p in pairs:
        assert abs(numeric[p] - abs(L[p])) < 1e-4
    long_form = (e[None, :] - e[:, None]) * L
    mismatch.append(max(abs(long_form[p] - T[p]) for p in pairs))
    err_l = max(abs(abs(long_form[p]) - abs(T_ae[p])) for p in pairs)
    err_t = max(abs(abs(T[p]) - abs(T_ae[p])) for p in pairs)
    print(f"{count} waves/parity: max |long-trans| {mismatch[-1]:.2e} eV A")
    print(f"  error to all-electron: long {err_l:.2e}, trans {err_t:.2e} eV A")
assert mismatch[-1] < 1e-2 * scale
assert mismatch[-1] < 0.2 * mismatch[0]
assert max(err_l, err_t) < 2e-2 * scale
print("PAW bands, 4 waves/parity (eV):", *[f"{v:.4f}" for v in e])
for p in pairs:
    print(f"bands {p[0]+1},{p[1]+1}: |L| {abs(L[p]):.5f} A, finite q "
          f"{numeric[p]:.5f} A")
    print(f"  long {abs(long_form[p]):.4f}, trans {abs(T[p]):.4f}, "
          f"all-electron {abs(T_ae[p]):.4f} eV A")

# Hubbard-type projector on an odd orbital confined to the region
chi = x * (1 - (x / rc)**2)**3
chi /= np.sqrt(np.sum(w * chi**2))
strength = 5.0


def commutator(o, ox):
    """i<m|[V_U,x]|n> from o = <chi|n> and ox = <chi|x|n>."""
    return 1j * strength * (np.outer(o.conj(), ox) - np.outer(ox.conj(), o))


plane = np.exp(1j * np.outer(x, k0 + G)) / np.sqrt(cell)
e_u, c_u = all_electron(k0, chi, strength)
T_u = HB2M * c_u.conj().T @ ((k0 + G)[:, None] * c_u)
C_u = commutator((chi * w) @ plane @ c_u, (chi * w * x) @ plane @ c_u)
over = sum(abs(c_u.conj().T @ all_electron(k0 + s * dq, chi, strength)[1])
           for s in (1, -1)) / (2 * dq)
print(f"Hubbard strength {strength} eV; bands (eV):",
      *[f"{v:.4f}" for v in e_u])
for p in pairs:
    lhs = (e_u[p[1]] - e_u[p[0]]) * over[p]
    rhs_value = abs(T_u[p] + C_u[p])
    assert abs(lhs - rhs_value) < 1e-3
    print(f"bands {p[0]+1},{p[1]+1}: finite-q long {lhs:.4f}, "
          f"p+comm {rhs_value:.4f} eV A")
    print(f"  p alone {abs(T_u[p]):.4f}, comm alone {abs(C_u[p]):.4f} eV A")
assert max(abs(abs(T_u[p]) - abs(T_u[p] + C_u[p])) for p in pairs) > 1e-2

# one-centre PAW form of the commutator, on the states of the local crystal
C_ref = commutator((chi * w) @ plane @ c_ae, (chi * w * x) @ plane @ c_ae)
C_paw = commutator((chi * w) @ paw.phi.T @ B, (chi * w * x) @ paw.phi.T @ B)
c_scale = max(abs(C_ref[p]) for p in pairs)
c_err = max(abs(abs(C_ref[p]) - abs(C_paw[p])) for p in pairs)
assert c_err < 3e-2 * c_scale
print(f"one-centre commutator: largest {c_scale:.4f}, error {c_err:.1e} eV A")

# Fock exchange: Li+ in restricted Hartree-Fock, atomic units
n_s, n_p = 19, 15
basis = [[0, [0.01 * 2.2**n, 1.0]] for n in range(n_s)]
basis += [[1, [0.01 * 2.2**n, 1.0]] for n in range(n_p)]
mol = gto.M(atom="Li 0 0 0", charge=1, spin=0, basis={"Li": basis}, verbose=0)
mf = scf.RHF(mol)
mf.conv_tol = 1e-11
mf.kernel()
assert mf.converged
fock, ovlp = mf.get_fock(), mol.intor("int1e_ovlp")


def block_orbitals(index):
    e_b, c_b = eigh(fock[np.ix_(index, index)], ovlp[np.ix_(index, index)])
    full = np.zeros((mol.nao, len(index)))
    full[index] = c_b
    return e_b, full


e_s, c_s = block_orbitals(np.arange(n_s))
e_p, c_p = block_orbitals(n_s + 2 + 3 * np.arange(n_p))
core, upper = c_s[:, 0], c_p[:, 0]

# axially symmetric quadrature: logarithmic radius, Gauss points in cos(theta)
log_r = np.linspace(np.log(1e-4), np.log(60.0), 300)
cosine, w_cos = np.polynomial.legendre.leggauss(4)
rad, cos_t = [a.ravel() for a in
              np.meshgrid(np.exp(log_r), cosine, indexing="ij")]
weight = (2 * np.pi * (log_r[1] - log_r[0]) * rad**3
          * np.tile(w_cos, len(log_r)))
points = np.column_stack([rad * np.sqrt(1 - cos_t**2), 0 * rad, rad * cos_t])
z = points[:, 2]
ao = mol.eval_gto("GTOval_sph", points)
inv_r = mol.intor("int1e_grids", grids=points)


def coulomb(f, g):
    return np.einsum("gq,q->g", np.einsum("gpq,p->gq", inv_r, f), g)


core_r, upper_r = ao @ core, ao @ upper
v_upper = coulomb(upper, core)
assert abs(np.sum(weight * upper_r**2) - 1) < 1e-5
k_grid = np.sum(weight * upper_r * core_r * v_upper)
k_int = upper @ mf.get_k() @ upper / 2
assert abs(k_grid - k_int) < 1e-5

HARTREE = sc.value("Hartree energy in eV")
BOHR = sc.value("Bohr radius") * 1e10
unit = HARTREE * BOHR
z_ao = mol.intor("int1e_r")[2]
grad_ao = mol.intor("int1e_ipovlp")[2]
print(f"Li+ RHF: {n_s} s and {n_p} p exponents, E = "
      f"{mf.e_tot * HARTREE:.4f} eV")
print(f"levels (eV): 1s {e_s[0]*HARTREE:.4f}, 2s {e_s[1]*HARTREE:.4f}, "
      f"2p {e_p[0]*HARTREE:.4f}")
for name, col in (("1s", 0), ("2s", 1)):
    lower = c_s[:, col]
    lower_r = ao @ lower
    dipole = upper @ z_ao @ lower
    length = (e_p[0] - e_s[col]) * dipole
    momentum = upper @ grad_ao @ lower            # equals -<2p|d/dz|lower>
    exchange = np.sum(weight * core_r * (
        upper_r * z * coulomb(core, lower) - z * lower_r * v_upper))
    assert abs(length - momentum - exchange) < 1e-3 * abs(length)
    if col == 0:
        assert abs(exchange) > 1e-2 * abs(length)
    sign = np.sign(length)
    print(f"{name}->2p: gap {(e_p[0]-e_s[col])*HARTREE:.4f} eV, "
          f"|z| {abs(dipole)*BOHR:.5f} A")
    print(f"  length {sign*length*unit:.5f}, p part "
          f"{sign*momentum*unit:.5f} eV A")
    print(f"  exchange commutator {sign*exchange*unit:.5f}, residual "
          f"{abs(length-momentum-exchange)*unit:.1e} eV A")
    print(f"  squared element, p alone / full: {(momentum/length)**2:.4f}")

print("all assertions hold")
```

Printed output:

```
hbar^2/m = 7.61996 eV A^2
cell 4.0 A, depth 25.0 eV, width 0.45 A, rc 1.0 A
k = 0.3 1/A, finite q = 0.001 1/A
all-electron bands (eV): -13.1902 1.6608 7.6136
partial-wave energies (eV), in order added: 0.0 -10.0 10.0 20.0
1 waves/parity: max |long-trans| 1.53e+00 eV A
  error to all-electron: long 1.44e+00, trans 1.18e-01 eV A
2 waves/parity: max |long-trans| 1.66e-02 eV A
  error to all-electron: long 8.28e-03, trans 8.31e-03 eV A
3 waves/parity: max |long-trans| 6.79e-04 eV A
  error to all-electron: long 2.21e-04, trans 4.58e-04 eV A
4 waves/parity: max |long-trans| 2.57e-05 eV A
  error to all-electron: long 2.26e-05, trans 2.11e-05 eV A
PAW bands, 4 waves/parity (eV): -13.1902 1.6608 7.6135
bands 1,2: |L| 0.41903 A, finite q 0.41903 A
  long 6.2230, trans 6.2231, all-electron 6.2230 eV A
bands 1,3: |L| 0.20152 A, finite q 0.20152 A
  long 4.1924, trans 4.1924, all-electron 4.1924 eV A
bands 2,3: |L| 0.20536 A, finite q 0.20536 A
  long 1.2225, trans 1.2225, all-electron 1.2224 eV A
Hubbard strength 5.0 eV; bands (eV): -13.1901 2.4286 8.5727
bands 1,2: finite-q long 5.9916, p+comm 5.9916 eV A
  p alone 5.4434, comm alone 0.5482 eV A
bands 1,3: finite-q long 5.5176, p+comm 5.5176 eV A
  p alone 4.8178, comm alone 0.6998 eV A
bands 2,3: finite-q long 1.5272, p+comm 1.5272 eV A
  p alone 1.5010, comm alone 0.0261 eV A
one-centre commutator: largest 0.7016, error 1.8e-05 eV A
Li+ RHF: 19 s and 15 p exponents, E = -196.9128 eV
levels (eV): 1s -75.9841, 2s -5.3417, 2p -3.5004
1s->2p: gap 72.4837 eV, |z| 0.05410 A
  length 3.92107, p part 2.93798 eV A
  exchange commutator 0.98307, residual 1.6e-05 eV A
  squared element, p alone / full: 0.5614
2s->2p: gap 1.8413 eV, |z| 1.25900 A
  length 2.31824, p part 2.36352 eV A
  exchange commutator -0.04533, residual 4.5e-05 eV A
  squared element, p alone / full: 1.0394
all assertions hold
```
